# Apparent activation energy in the Grove model as a resistance-weighted average: verification in Python

```python
"""
Result under test: in the Grove model of vapour deposition the apparent
activation energy E_app = -d ln(rate)/d(beta), beta = 1/(kB T), is
    E_app = w_s*E_s + w_h*E_h + E_C
w_s, w_h : shares of surface and gas-film resistance, 1/k and 1/h
E_s, E_h : local activation energies of k (surface) and h (transport)
E_C      : -d ln(C_g)/d(beta); 0 at fixed feed concentration C_g,
           -kB*T at fixed partial pressure of an ideal gas
The reference rate comes from a discretized diffusion problem with a
reacting surface, and its slope from numerical differentiation.
Energies are in eV, beta in 1/eV, other quantities in SI units.
"""
import numpy as np
from scipy.constants import k as KB, e as QE
from scipy.integrate import quad
from scipy.optimize import brentq

KB_EV = KB / QE
E_SURF = 1.6          # surface barrier, eV
K_PREF = 2.0e5        # surface prefactor, m/s
D_REF = 2.0e-5        # diffusivity at T_REF, m^2/s
T_REF = 300.0         # K
M_EXP = 1.75          # diffusivity proportional to T**M_EXP
DELTA = 5.0e-3        # film thickness, m
P_FEED = 100.0        # precursor partial pressure, Pa
N_SOLID = 5.0e28      # atoms per m^3 of solid
T_FIX = 1200.0        # temperature that sets the fixed concentration, K


def beta_of(temp):
    return 1.0 / (KB_EV * temp)


def temp_of(beta):
    return 1.0 / (KB_EV * beta)


def k_surface(temp):
    return K_PREF * np.exp(-E_SURF / (KB_EV * temp))


def diffusivity(temp):
    return D_REF * (temp / T_REF) ** M_EXP


def h_film(temp):
    return diffusivity(temp) / DELTA


def feed(temp, mode):
    return P_FEED / (KB * (temp if mode == "pressure" else T_FIX))


def film_solution(temp, mode="concentration", thickness=DELTA, cells=30):
    """Solve D c'' = 0 with D c'(0) = k c(0), c(thickness) = C_g.
    Returns the consumed flux and the ratio C_s/C_g."""
    dx = thickness / cells
    mat = np.zeros((cells + 1, cells + 1))
    rhs = np.zeros(cells + 1)
    mat[0, 0] = -1.0 - k_surface(temp) * dx / diffusivity(temp)
    mat[0, 1] = 1.0
    for i in range(1, cells):
        mat[i, i - 1:i + 2] = (1.0, -2.0, 1.0)
    mat[cells, cells] = 1.0
    rhs[cells] = 1.0
    ratio = np.linalg.solve(mat, rhs)[0]
    return k_surface(temp) * ratio * feed(temp, mode), ratio


def log_rate(beta, mode="concentration", thickness=DELTA):
    flux = film_solution(temp_of(beta), mode, thickness)[0]
    return np.log(flux / N_SOLID)


def slope_energy(func, beta, step=1e-3):
    return -(func(beta + step) - func(beta - step)) / (2 * step)


def surface_share(temp):
    r_s, r_h = 1 / k_surface(temp), 1 / h_film(temp)
    return r_s / (r_s + r_h)


def e_average(temp, mode="concentration"):
    w = surface_share(temp)
    e_feed = -KB_EV * temp if mode == "pressure" else 0.0
    return w * E_SURF + (1 - w) * M_EXP * KB_EV * temp + e_feed


temps = [900.0, 1050.0, 1200.0, 1350.0, 1500.0]
modes = ("concentration", "pressure")

print("INPUTS (round model parameters)")
print(f"surface barrier E_s = {E_SURF:.2f} eV")
print(f"surface prefactor k_0 = {K_PREF:.1e} m/s")
print(f"diffusivity at {T_REF:.0f} K = {D_REF:.1e} m^2/s")
print(f"diffusivity exponent m = {M_EXP:.2f}")
print(f"film thickness = {DELTA * 1e3:.1f} mm")
print(f"precursor partial pressure = {P_FEED:.0f} Pa")
print(f"atomic density of solid = {N_SOLID:.1e} m^-3")
print(f"fixed feed concentration = {feed(T_FIX, modes[0]):.4e} m^-3")

# Resistances, concentration ratio, and apparent energies
rows = []
for T in temps:
    b = beta_of(T)
    k, h, w = k_surface(T), h_film(T), surface_share(T)
    e_h = slope_energy(lambda x: np.log(h_film(temp_of(x))), b)
    assert abs(e_h - M_EXP * KB_EV * T) < 1e-6
    slopes = []
    for mode in modes:
        flux, ratio = film_solution(T, mode)
        assert abs(flux * (1 / k + 1 / h) / feed(T, mode) - 1) < 1e-9
        assert abs(ratio - w) < 1e-9
        s = slope_energy(lambda x: log_rate(x, mode), b)
        assert abs(s - e_average(T, mode)) < 1e-5
        slopes.append(s)
        # change of the apparent energy with beta, from second differences
        d = 0.01
        bend = -(log_rate(b + d, mode) - 2 * log_rate(b, mode)
                 + log_rate(b - d, mode)) / d**2
        kt = KB_EV * T
        law = w * (1 - w) * (E_SURF - M_EXP * kt)**2
        law -= (1 - w) * M_EXP * kt**2
        law += kt**2 if mode == "pressure" else 0.0
        assert abs(bend - law) < 1e-4
        assert bend > 0
    # share of the surface resistance from the slope, given E_s and E_h
    inferred = (slopes[0] - e_h) / (E_SURF - e_h)
    assert abs(inferred - film_solution(T)[1]) < 1e-5
    rate = film_solution(T, "pressure")[0] / N_SOLID * 60e6
    rate_c = film_solution(T)[0] / N_SOLID * 60e6
    rows.append((T, k, h, w, e_h, slopes, rate, rate_c, inferred))

print("RESISTANCES: T/K, k/(m/s), h/(m/s), surface share w_s")
for r in rows:
    print(f"{r[0]:.0f}  {r[1]:.4e}  {r[2]:.4e}  {r[3]:.4f}")
print("ENERGIES in eV at fixed concentration:")
print("T/K, E_h, weighted average, slope of film solution")
for r in rows:
    print(f"{r[0]:.0f}  {r[4]:.4f}  {e_average(r[0]):.4f}  {r[5][0]:.4f}")
print("ENERGIES in eV at fixed partial pressure:")
print("T/K, kB*T, average minus kB*T, slope of film solution")
for r in rows:
    print(f"{r[0]:.0f}  {KB_EV * r[0]:.4f}  "
          f"{e_average(r[0], 'pressure'):.4f}  {r[5][1]:.4f}")
print("GROWTH RATE in um/min: T/K, fixed conc., fixed pressure")
for r in rows:
    print(f"{r[0]:.0f}  {r[7]:.5f}  {r[6]:.5f}")

# Weighting by conductance instead of resistance must fail
T = 1050.0
k, h = k_surface(T), h_film(T)
wrong = (k * E_SURF + h * M_EXP * KB_EV * T) / (k + h)
right = slope_energy(log_rate, beta_of(T))
assert abs(wrong - right) > 0.1
print(f"conductance-weighted value at {T:.0f} K = {wrong:.4f} eV")

# Equal resistances
T_eq = brentq(lambda t: np.log(k_surface(t) / h_film(t)), 900, 1500)
e_eq = slope_energy(log_rate, beta_of(T_eq))
assert abs(e_eq - 0.5 * (E_SURF + M_EXP * KB_EV * T_eq)) < 1e-5
print(f"temperature where k = h: {T_eq:.1f} K")
print(f"film-solution slope there = {e_eq:.4f} eV")

# Limits: a very thin and a very thick film
b = beta_of(1200.0)
thin = slope_energy(lambda x: log_rate(x, thickness=DELTA * 1e-5), b)
thick = slope_energy(lambda x: log_rate(x, thickness=DELTA * 1e5), b)
assert abs(thin - E_SURF) < 1e-4
assert abs(thick - M_EXP * KB_EV * 1200.0) < 1e-4

# Slope between two temperatures is a mean of local energies over beta
b_hot, b_cold = beta_of(1350.0), beta_of(1050.0)
secant = -(log_rate(b_cold) - log_rate(b_hot)) / (b_cold - b_hot)
mean = quad(lambda x: e_average(temp_of(x)), b_hot, b_cold)[0]
mean /= b_cold - b_hot
assert abs(secant - mean) < 1e-7
print(f"two-point slope, 1050 to 1350 K = {secant:.4f} eV")
print(f"mean of weighted average over beta = {mean:.4f} eV")


# Surface reaction of order n at fixed feed concentration:
# k*theta**n = h*(1 - theta), theta = C_s/C_g
def theta_order(temp, n):
    k, h = k_surface(temp), h_film(temp)
    return brentq(lambda x: k * x**n - h * (1 - x), 0.0, 1.0,
                  xtol=1e-15, rtol=1e-14)


def log_flux_order(beta, n):
    temp = temp_of(beta)
    return np.log(h_film(temp) * (1 - theta_order(temp, n)))


print("ORDER n at 1200 K: n, C_s/C_g, then energies in eV:")
print("slope, differential weights, ordinary weights")
T = 1200.0
e_h = M_EXP * KB_EV * T
for n in (0.5, 2.0):
    th = theta_order(T, n)
    s = slope_energy(lambda x: log_flux_order(x, n), beta_of(T))
    w = (th / n) / (th / n + 1 - th)
    differential = w * E_SURF + (1 - w) * e_h
    ordinary = th * E_SURF + (1 - th) * e_h
    assert abs(s - differential) < 1e-5
    assert abs(s - ordinary) > 0.05
    print(f"{n:.1f}  {th:.4f}  {s:.4f}  {differential:.4f}  {ordinary:.4f}")

print("every check passed")
```

It prints:

```
INPUTS (round model parameters)
surface barrier E_s = 1.60 eV
surface prefactor k_0 = 2.0e+05 m/s
diffusivity at 300 K = 2.0e-05 m^2/s
diffusivity exponent m = 1.75
film thickness = 5.0 mm
precursor partial pressure = 100 Pa
atomic density of solid = 5.0e+28 m^-3
fixed feed concentration = 6.0358e+21 m^-3
RESISTANCES: T/K, k/(m/s), h/(m/s), surface share w_s
900  2.1949e-04  2.7354e-02  0.9920
1050  4.1818e-03  3.5824e-02  0.8955
1200  3.8135e-02  4.5255e-02  0.5427
1350  2.1279e-01  5.5614e-02  0.2072
1500  8.4191e-01  6.6874e-02  0.0736
ENERGIES in eV at fixed concentration:
T/K, E_h, weighted average, slope of film solution
900  0.1357  1.5883  1.5883
1050  0.1583  1.4493  1.4493
1200  0.1810  0.9511  0.9511
1350  0.2036  0.4929  0.4929
1500  0.2262  0.3273  0.3273
ENERGIES in eV at fixed partial pressure:
T/K, kB*T, average minus kB*T, slope of film solution
900  0.0776  1.5108  1.5108
1050  0.0905  1.3588  1.3588
1200  0.1034  0.8477  0.8477
1350  0.1163  0.3766  0.3766
1500  0.1293  0.1980  0.1980
GROWTH RATE in um/min: T/K, fixed conc., fixed pressure
900  0.00158  0.00210
1050  0.02712  0.03100
1200  0.14990  0.14990
1350  0.31935  0.28386
1500  0.44872  0.35898
conductance-weighted value at 1050 K = 0.3090 eV
temperature where k = h: 1215.2 K
film-solution slope there = 0.8916 eV
two-point slope, 1050 to 1350 K = 1.0040 eV
mean of weighted average over beta = 1.0040 eV
ORDER n at 1200 K: n, C_s/C_g, then energies in eV:
slope, differential weights, ordinary weights
0.5  0.4406  1.0490  1.0490  0.8062
2.0  0.6471  0.8597  0.8597  1.0992
every check passed
```
